# Loss Tangent of a Planar Gate Stack from Its Layers: a numerical check

```python
"""
Result under test: for a planar dielectric stack with small losses,
    tan(delta) = sum_i w_i d_i,    w_i = EOT_i / sum_j EOT_j,
    EOT_i = t_i k_ox / k_i,
where t_i is thickness, k_i real relative permittivity, d_i loss tangent.
For any loss the weights become w_i/(1+d_i^2), normalized to one.
Time factor exp(+i omega t); layer permittivity eps0 k_i (1 - i d_i).
The reference is a numerical solution of the complex Gauss equation.
Example parameters are rough typical values for a silicon gate stack.
"""
import numpy as np
from scipy.constants import epsilon_0, e, hbar, m_e, k as k_boltzmann

K_OX = 3.9


def solve_stack(t, k, d, cells=6):
    """Unit voltage on the stack. Capacitance per area in eps0/nm,
    layer stored energies, and layer dissipated powers over omega."""
    h = np.repeat(t / cells, cells)
    k_cell = np.repeat(k, cells)
    d_cell = np.repeat(d, cells)
    permittivity = k_cell * (1 - 1j * d_cell)
    link = permittivity / h
    matrix = (np.diag(link[:-1] + link[1:])
              - np.diag(link[1:-1], 1) - np.diag(link[1:-1], -1))
    source = np.zeros(len(h) - 1, dtype=complex)
    source[0] = link[0]
    inner = np.linalg.solve(matrix, source)
    potential = np.concatenate(([1.0], inner, [0.0]))
    field = (potential[:-1] - potential[1:]) / h
    stored = 0.25 * k_cell * abs(field)**2 * h
    lost = 0.5 * k_cell * d_cell * abs(field)**2 * h
    return (permittivity[0] * field[0],
            stored.reshape(-1, cells).sum(axis=1),
            lost.reshape(-1, cells).sum(axis=1))


def loss_tangent(capacitance):
    return -capacitance.imag / capacitance.real


def eot_shares(t, k):
    eot = t * K_OX / k
    return eot / eot.sum()


# Random stacks, including strong losses: exact law, energies, sign, bound.
rng = np.random.default_rng(7)
largest_mismatch = 0.0
for _ in range(200):
    n = rng.integers(2, 6)
    t_r = rng.uniform(0.3, 5.0, n)
    k_r = rng.uniform(3.0, 40.0, n)
    d_r = 10**rng.uniform(-3.0, 0.0, n)
    cap_r, stored_r, lost_r = solve_stack(t_r, k_r, d_r)
    tan_r = loss_tangent(cap_r)
    w_r = eot_shares(t_r, k_r)
    exact_weights = w_r / (1 + d_r**2)
    exact_weights /= exact_weights.sum()
    mismatch = abs(tan_r - exact_weights @ d_r)
    largest_mismatch = max(largest_mismatch, mismatch)
    assert mismatch < 1e-10
    assert abs(tan_r - lost_r.sum() / (2 * stored_r.sum())) < 1e-10
    assert np.allclose(stored_r / stored_r.sum(), exact_weights, atol=1e-10)
    mean_r = w_r @ d_r
    bound_r = d_r.max()**2 * (w_r @ abs(d_r - mean_r))
    assert -bound_r - 1e-11 <= tan_r - mean_r <= 1e-11

# Example stack, ordered from silicon to gate.
names = ["SiO2", "HfO2", "Al2O3"]
t = np.array([0.8, 2.0, 0.5])             # nm
k = np.array([3.9, 20.0, 9.0])
d = np.array([0.002, 0.020, 0.010])
eot = t * K_OX / k
w = eot_shares(t, k)
cap, stored, lost = solve_stack(t, k, d)
tan_solved = loss_tangent(cap)
tan_average = w @ d
tan_thickness = t @ d / t.sum()
remainder = tan_solved - tan_average
bound = d.max()**2 * (w @ abs(d - tan_average))
cubic = -(w @ d**3 - (w @ d) * (w @ d**2))
half_cap = solve_stack(t, k, d / 2)[0]
half_remainder = loss_tangent(half_cap) - w @ d / 2
remainder_ratio = remainder / half_remainder
assert abs(remainder_ratio - 8) < 0.02     # next order is relative d^2
assert abs(remainder / cubic - 1) < 2e-3
assert abs(tan_thickness - tan_solved) > 0.1 * tan_solved

# EOT read from the real part of the capacitance.
apparent_eot = K_OX / cap.real
variance = w @ d**2 - (w @ d)**2
eot_shift = apparent_eot / eot.sum() - 1
assert abs(eot_shift / (-variance) - 1) < 2e-3

# One strongly lossy layer: the small-loss average must fail.
d_strong = np.array([0.002, 1.0, 0.010])
strong_solved = loss_tangent(solve_stack(t, k, d_strong)[0])
strong_average = w @ d_strong
assert strong_average > 1.3 * strong_solved

# Silicon accumulation charge: a lossless series layer.
k_si, centroid = 11.7, 1.0                # centroid depth in nm
t4, k4 = np.append(t, centroid), np.append(k, k_si)
tan_silicon = loss_tangent(solve_stack(t4, k4, np.append(d, 0.0))[0])
w4 = eot_shares(t4, k4)
assert abs(tan_silicon - w4[:3] @ d) < 1e-5

# Interface traps, continuum of levels, at the peak of their loss.
trap_density = 1e11                       # 1/(cm2 eV)
x = np.linspace(0.01, 20, 20000)          # omega times trap time
peak_factor = np.max(np.log1p(x**2) / (2 * x))
trap_loss = peak_factor * e * trap_density * 1e4      # F/m2
d_trap = trap_loss / (k_si * epsilon_0 / (centroid * 1e-9))
tan_trap = loss_tangent(solve_stack(t4, k4, np.append(d, d_trap))[0])
trap_shift = tan_trap - tan_silicon

# Direct tunnelling from silicon to gate, WKB with rough parameters.
temperature, bias, fermi = 300.0, 0.5, 0.1            # K, V, eV
barrier = np.array([3.1, 1.5, 2.5])                   # eV
mass = np.array([0.5, 0.15, 0.3])                     # free-electron mass
kt = k_boltzmann * temperature / e                    # eV


def tunnel_current(voltage, points):
    """Current density in A/m2."""
    energy = np.linspace(0.0, 1.0, 10 * points + 1)
    place = (np.arange(points) + 0.5) / points
    action = np.zeros_like(energy)
    drop = 0.0
    for i in range(len(t)):
        edge = barrier[i] - drop - w[i] * voltage * place
        height = np.maximum(edge[:, None] - energy[None, :], 0.0)
        kappa = np.sqrt(2 * mass[i] * m_e * e * height) / hbar
        action += 2 * kappa.mean(axis=0) * t[i] * 1e-9
        drop += w[i] * voltage
    supply = (np.logaddexp(0, (fermi - energy) / kt)
              - np.logaddexp(0, (fermi - voltage - energy) / kt))
    integrand = np.exp(-action) * supply
    step = energy[1] - energy[0]
    integral = step * (integrand.sum() - (integrand[0] + integrand[-1]) / 2)
    return e * m_e * kt * e / (2 * np.pi**2 * hbar**3) * integral * e


current = tunnel_current(bias, 60)
current_fine = tunnel_current(bias, 120)
mesh_shift = current_fine / current - 1
assert abs(mesh_shift) < 0.01
conductance = (tunnel_current(bias + 0.005, 60)
               - tunnel_current(bias - 0.005, 60)) / 0.01   # S/m2

# Tunnelling shunt and series resistance in the measured impedance.
frequency, side, resistance = 1e7, 1e-6, 50.0         # Hz, m, ohm
omega, area = 2 * np.pi * frequency, side**2
cap_area = cap * epsilon_0 / 1e-9                     # F/m2


def measured_tangent(shunt, series):
    impedance = series + 1 / (area * (1j * omega * cap_area + shunt))
    return -impedance.real / impedance.imag


assert abs(measured_tangent(0.0, 0.0) - tan_solved) < 1e-12
shunt_shift = measured_tangent(conductance, 0.0) - tan_solved
series_shift = measured_tangent(0.0, resistance) - tan_solved
crossover = conductance / (2 * np.pi * cap_area.real * tan_solved)

# Static layer fields at the working bias, against rough breakdown fields.
breakdown = np.array([10.0, 4.0, 7.0])                # MV/cm
layer_field = 10 * bias * K_OX / (k * eot.sum())      # MV/cm

print(f"Random stacks: largest exact-law mismatch = {largest_mismatch:.1e}")
print(f"Reference permittivity k_ox = {K_OX:.1f}")
for i, name in enumerate(names):
    print(f"{name}: t = {t[i]:.1f} nm, k = {k[i]:.1f}, d = {d[i]:.3f}")
    print(f"  EOT = {eot[i]:.4f} nm, EOT share = {w[i]:.4f}")
    print(f"  thickness share = {t[i] / t.sum():.4f}")
    print(f"  solved energy share = {stored[i] / stored.sum():.4f}")
    print(f"  contribution w*d = {w[i] * d[i]:.6f}")
print(f"Total thickness = {t.sum():.1f} nm, EOT = {eot.sum():.4f} nm")
print(f"Capacitance = {100 * cap_area.real:.3f} uF/cm2")
print(f"Loss tangent, EOT average = {tan_average:.7f}")
print(f"Loss tangent, field solution = {tan_solved:.7f}")
print(f"Loss tangent, thickness average = {tan_thickness:.6f}")
print(f"Solution minus EOT average = {remainder:.3e}")
print(f"Predicted cubic term = {cubic:.3e}, bound = {bound:.3e}")
print(f"Remainder ratio on halving losses = {remainder_ratio:.4f}")
print(f"Relative shift of apparent EOT = {eot_shift:.3e}")
print(f"HfO2 d = {d_strong[1]:.1f}: average = {strong_average:.4f}")
print(f"  field solution = {strong_solved:.4f}")
print(f"Silicon charge: depth = {centroid:.1f} nm, k = {k_si:.1f}")
print(f"  added EOT = {centroid * K_OX / k_si:.4f} nm")
print(f"  loss tangent with it = {tan_silicon:.6f}")
print(f"  relative change = {100 * (tan_silicon / tan_solved - 1):.1f} %")
print(f"Trap density = {trap_density:.1e} 1/(cm2 eV)")
print(f"  peak trap shift of loss tangent = {trap_shift:.2e}")
print(f"Frequency = {frequency / 1e6:.0f} MHz, T = {temperature:.0f} K")
print(f"Stack bias = {bias:.1f} V, silicon Fermi energy = {fermi:.1f} eV")
for i, name in enumerate(names):
    print(f"{name}: barrier = {barrier[i]:.1f} eV, mass = {mass[i]:.2f} m_e")
    print(f"  field = {layer_field[i]:.2f} MV/cm,"
          f" rough breakdown = {breakdown[i]:.0f} MV/cm")
print(f"Tunnel current = {current * 1e-4:.2e} A/cm2")
print(f"  relative mesh shift = {mesh_shift:.1e}")
print(f"Tunnel conductance = {conductance * 1e-4:.2e} S/cm2")
print(f"  shift of loss tangent = {shunt_shift:.2e}")
print(f"  equals dielectric loss at {crossover / 1e6:.2e} MHz")
print(f"Side = {side * 1e6:.0f} um, series R = {resistance:.0f} ohm")
print(f"  series shift of loss tangent = {series_shift:.2e}")
print(f"Thickness over side = {t.sum() * 1e-9 / side:.4f}")
print("verified")
```

Running it gives:

```
Random stacks: largest exact-law mismatch = 5.3e-14
Reference permittivity k_ox = 3.9
SiO2: t = 0.8 nm, k = 3.9, d = 0.002
  EOT = 0.8000 nm, EOT share = 0.5687
  thickness share = 0.2424
  solved energy share = 0.5688
  contribution w*d = 0.001137
HfO2: t = 2.0 nm, k = 20.0, d = 0.020
  EOT = 0.3900 nm, EOT share = 0.2773
  thickness share = 0.6061
  solved energy share = 0.2772
  contribution w*d = 0.005545
Al2O3: t = 0.5 nm, k = 9.0, d = 0.010
  EOT = 0.2167 nm, EOT share = 0.1540
  thickness share = 0.1515
  solved energy share = 0.1540
  contribution w*d = 0.001540
Total thickness = 3.3 nm, EOT = 1.4067 nm
Capacitance = 2.455 uF/cm2
Loss tangent, EOT average = 0.0082227
Loss tangent, field solution = 0.0082214
Loss tangent, thickness average = 0.014121
Solution minus EOT average = -1.319e-06
Predicted cubic term = -1.319e-06, bound = 2.831e-06
Remainder ratio on halving losses = 7.9984
Relative shift of apparent EOT = -6.095e-05
HfO2 d = 1.0: average = 0.2799
  field solution = 0.1640
Silicon charge: depth = 1.0 nm, k = 11.7
  added EOT = 0.3333 nm
  loss tangent with it = 0.006646
  relative change = -19.2 %
Trap density = 1.0e+11 1/(cm2 eV)
  peak trap shift of loss tangent = 1.19e-04
Frequency = 10 MHz, T = 300 K
Stack bias = 0.5 V, silicon Fermi energy = 0.1 eV
SiO2: barrier = 3.1 eV, mass = 0.50 m_e
  field = 3.55 MV/cm, rough breakdown = 10 MV/cm
HfO2: barrier = 1.5 eV, mass = 0.15 m_e
  field = 0.69 MV/cm, rough breakdown = 4 MV/cm
Al2O3: barrier = 2.5 eV, mass = 0.30 m_e
  field = 1.54 MV/cm, rough breakdown = 7 MV/cm
Tunnel current = 2.38e-02 A/cm2
  relative mesh shift = -6.5e-06
Tunnel conductance = 9.77e-02 S/cm2
  shift of loss tangent = 6.34e-04
  equals dielectric loss at 7.71e-01 MHz
Side = 1 um, series R = 50 ohm
  series shift of loss tangent = 7.71e-05
Thickness over side = 0.0033
verified
```
